\section*{Doping level of minimum self-diffusion}

\textbf{Lecturer:} Let vacancies carry the self-diffusion of a germanium crystal, in three charge states: neutral, singly negative and singly positive. Write $C_0$, $C_-$, $C_+$ for their concentrations, $d_0$, $d_-$, $d_+$ for their own diffusivities, and $C_s$ for the density of lattice sites. A lattice atom moves when a vacancy changes places with it, so
\begin{equation}
D_{\mathrm{SD}}=\frac{f}{C_s}\left(d_0C_0+d_-C_-+d_+C_+\right),
\label{eq:sum}
\end{equation}
where the correlation factor $f$ is taken to be the same for all three states. Temperature and pressure are fixed, and $f$ and the three $d$'s do not depend on doping.

\textbf{Student:} Then where does doping enter?

\textbf{Lecturer:} Through the concentrations. The vacancies are dilute and in equilibrium with the surface and with the electrons. Let $g_0$, $g_-$, $g_+$ be their formation free energies without the configurational term and without the energy of the exchanged electron. Measure the Fermi level $E_F$ from a band edge, and let the $g$'s and the band gap be independent of doping. Forming a neutral vacancy exchanges no electron. A negative one takes an electron from the reservoir at $E_F$, and a positive one gives an electron to it. Equilibrium therefore requires
\begin{equation}
\begin{array}{rcl}
g_0+k_BT\ln(C_0/C_s)&=&0,\\[2pt]
g_-+k_BT\ln(C_-/C_s)&=&E_F,\\[2pt]
g_++k_BT\ln(C_+/C_s)&=&-E_F .
\end{array}
\label{eq:equil}
\end{equation}
The first line contains no $E_F$, so $C_0$ is the same at every doping level.

\textbf{Student:} You promised me electron concentrations, and these are Fermi levels.

\textbf{Lecturer:} Take the electrons in the conduction band to be nondegenerate. Their concentration $n$ is then proportional to $\exp(E_F/k_BT)$. With the index $i$ for undoped material at the same temperature,
\begin{equation}
x\equiv\frac{n}{n_i}=\exp\!\left(\frac{E_F-E_{F,i}}{k_BT}\right).
\label{eq:x}
\end{equation}
Subtract the intrinsic version of each line of (\ref{eq:equil}) from the doped version. This gives $C_-=C_-^{\,i}\,x$ and $C_+=C_+^{\,i}/x$. Define
\begin{equation}
D_0=\frac{f d_0C_0}{C_s},\qquad
D_-=\frac{f d_-C_-^{\,i}}{C_s},\qquad
D_+=\frac{f d_+C_+^{\,i}}{C_s}.
\end{equation}
Equation (\ref{eq:sum}) becomes
\begin{equation}
D_{\mathrm{SD}}(x)=D_0+D_-\,x+\frac{D_+}{x},\qquad x>0 .
\label{eq:D}
\end{equation}
So $D_-$ and $D_+$ are the charged contributions in intrinsic material.

\textbf{Student:} Now you will set a derivative to zero. How do I know that the stationary point is the lowest point of the whole curve?

\textbf{Lecturer:} Complete the square instead. For $D_->0$ and $D_+>0$,
\begin{equation}
\left(\sqrt{D_-x}-\sqrt{D_+/x}\right)^2
=D_-x+\frac{D_+}{x}-2\sqrt{D_-D_+},
\end{equation}
because the product of the two roots is $\sqrt{D_-D_+}$, without $x$. Hence
\begin{equation}
D_{\mathrm{SD}}(x)=D_0+2\sqrt{D_-D_+}
+\left(\sqrt{D_-x}-\sqrt{D_+/x}\right)^2 .
\label{eq:square}
\end{equation}
The square is never negative, and it vanishes when $D_-x=D_+/x$. That equation has one positive solution, so the global minimum is unique:
\begin{equation}
x_m=\sqrt{\frac{D_+}{D_-}},\qquad
D_{\min}=D_0+2\sqrt{D_-D_+}.
\label{eq:min}
\end{equation}
At this point the negative and positive vacancies contribute equally, $\sqrt{D_-D_+}$ each.

\textbf{Student:} Intrinsic material has no dopants. Shouldn't it be the slowest?

\textbf{Lecturer:} Put $x=1$ into (\ref{eq:square}):
\begin{equation}
D_{\mathrm{SD}}(1)-D_{\min}=\left(\sqrt{D_-}-\sqrt{D_+}\right)^2 .
\label{eq:penalty}
\end{equation}
The difference is zero if and only if $D_-=D_+$. If $D_->D_+$, then $x_m<1$ and the minimum lies on the p-type side. If $D_-<D_+$, it lies on the n-type side.

\textbf{Student:} In my problem $D_+$ is very small. Why not drop it?

\textbf{Lecturer:} Then (\ref{eq:D}) reads $D_0+D_-x$, which falls steadily as $x$ decreases. It approaches $D_0$ but does not reach it at any $x>0$, so there is no doping level of minimum self-diffusion. A positive $D_+$, however small, restores the minimum, because $D_+/x$ grows without bound as $x\to0$.

\textbf{Student:} So below $x_m$, more gallium makes self-diffusion faster again?

\textbf{Lecturer:} Yes. Replacing $x$ by $x_m^2/x$ in (\ref{eq:D}) exchanges the two charged terms and leaves their sum unchanged. The value at $x=1$ therefore returns at $x=x_m^2=D_+/D_-$. Between these two points lies the minimum.

\textbf{Student:} I cannot weigh out an $x$. I weigh out gallium.

\textbf{Lecturer:} Let gallium be the sole dopant, with concentration $N_A$, and let each atom be a singly ionised acceptor that does not bind vacancies. Leave the charge of the vacancies out of the balance as a further premise. Neutrality then requires $N_A=p-n$. For the holes, take a parabolic valence band with effective density of states $N_v$:
\begin{equation}
p=N_v\,F(\eta),\qquad
F(\eta)=\frac{2}{\sqrt{\pi}}\int_0^\infty\frac{\sqrt{u}\,du}{1+e^{u-\eta}},
\qquad \eta=\frac{E_v-E_F}{k_BT}.
\end{equation}
In undoped material $p=n=n_i$, which fixes $\eta_i$ by $F(\eta_i)=n_i/N_v$. By (\ref{eq:x}), $\eta=\eta_i-\ln x$. The balance becomes
\begin{equation}
N_A(x)=N_v\,F(\eta_i-\ln x)-n_i\,x .
\label{eq:NA}
\end{equation}
Since $F$ increases with its argument, $N_A$ decreases strictly with $x$. Each gallium concentration thus belongs to one $x$, and the single minimum in $x$ is a single minimum in doping.

\textbf{Student:} My notes have $pn=n_i^2$. Where did that go?

\textbf{Lecturer:} It is the nondegenerate limit. When $e^{\eta}\ll1$, the integral reduces to $F(\eta)=e^{\eta}$, so $p=n_i/x$. Inserting $x_m$ gives
\begin{equation}
N_A^{\mathrm{nd}}=n_i\left(\frac{1}{x_m}-x_m\right)
=n_i\,\frac{D_--D_+}{\sqrt{D_-D_+}} .
\label{eq:nd}
\end{equation}
A negative result would mean net donors. The position and depth of the minimum in (\ref{eq:min}) do not use the condition $e^{\eta}\ll1$.

\textbf{Student:} Then give me numbers for gallium-doped germanium at $700\,^{\circ}\mathrm{C}$.

\textbf{Lecturer:} Take a model of it with these assumed parameters: $n_i=5 \times 10^{18}\ \mathrm{cm^{-3}}$, $N_v=3 \times 10^{19}\ \mathrm{cm^{-3}}$, $D_0=0.04\ \mathrm{nm^2/s}$, $D_-=0.1\ \mathrm{nm^2/s}$ and $D_+=0.001\ \mathrm{nm^2/s}$. Equation (\ref{eq:min}) gives
\begin{equation}
x_m=0.100,\qquad D_{\min}=0.0600\ \mathrm{nm^2/s}.
\end{equation}
By (\ref{eq:x}), the Fermi level at the minimum lies $0.193\ \mathrm{eV}$ below its intrinsic position. Intrinsic material has $D_{\mathrm{SD}}(1)=0.141\ \mathrm{nm^2/s}$, which is $2.35$ times the minimum.

\textbf{Student:} And the gallium? Equation (\ref{eq:nd}) is quick.

\textbf{Lecturer:} Check its premise first. It would need a hole concentration $n_i/x_m=5.00 \times 10^{19}\ \mathrm{cm^{-3}}$. This exceeds $N_v$, so the condition $e^{\eta}\ll1$ fails and (\ref{eq:NA}) has to be used. Solving $F(\eta_i)=n_i/N_v$ gives $\eta_i=-1.73$, and then $\eta=\eta_i-\ln x_m=0.570$. The result is
\begin{equation}
N_A=3.47 \times 10^{19}\ \mathrm{cm^{-3}},
\end{equation}
whereas (\ref{eq:nd}) would give $4.95 \times 10^{19}\ \mathrm{cm^{-3}}$.

\textbf{Student:} So the small $D_+$ hardly changes the intrinsic value, yet it decides how much gallium I need?

\textbf{Lecturer:} In this model, $D_+$ supplies $0.71$ per cent of self-diffusion in intrinsic material. At the minimum, the positive vacancies supply $16.7$ per cent. Their share has grown because their concentration is multiplied by $1/x_m$, and the gallium concentration that produces this $x_m$ is the doping level of minimum self-diffusion.